# The missing piece of the gap in an asymmetric Hubbard dimer

## Problem

Two sites share two electrons. The Hamiltonian is

$$H=-t\sum_\sigma\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_i n_{i\uparrow}n_{i\downarrow}+v_1n_1+v_2n_2,$$

with $v_1=-\Delta/2$, $v_2=+\Delta/2$, $t>0$, $U\ge0$ and $\Delta\ge0$. Let $E_N$ be the ground-state energy with $N$ electrons, $I=E_1-E_2$ and $A=E_2-E_3$. Find the fundamental gap $E_g=I-A$ and the Kohn-Sham gap $E_s$ belonging to the exact density. Tabulate their difference against $U$ and $\Delta$. Work out $U=5t$, $\Delta=2t$ in detail.

Energies are quoted in units of $t$. Adding a constant to both site energies shifts $I$ and $A$ equally and leaves $E_g$ unchanged, so the sign of $I$ has no significance here.

## A tempting solution

**Two-electron energy.** The singlets are spanned by $|20\rangle$, $|02\rangle$ and the covalent state $|S\rangle=(c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}+c^\dagger_{2\uparrow}c^\dagger_{1\downarrow})/\sqrt2$. Their diagonal energies are $U-\Delta$, $U+\Delta$ and $0$. Hopping takes either doubly occupied state to $-\sqrt2\,t\,|S\rangle$. Setting the determinant to zero gives

$$-E\left[(U-E)^2-\Delta^2\right]-2t^2(U+\Delta-E)-2t^2(U-\Delta-E)=0,$$

or

$$P(E)\equiv E\left[(E-U)^2-\Delta^2\right]-4t^2(E-U)=0. \tag{1}$$

The triplets have energy $0$, since the Pauli principle blocks hopping and the site energies cancel. The lowest singlet is below them: for $U>0$, $P(0)=4t^2U>0$ while $P\to-\infty$ as $E\to-\infty$, so there is a negative root. For $U=0$ the lowest root is $-\sqrt{4t^2+\Delta^2}$.

To solve (1), put $E=2U/3+x$, which removes the quadratic term:

$$x^3-\frac{w^2}{3}x+\frac{2U}{27}(U^2-9\Delta^2+18t^2)=0,\qquad w^2=U^2+3\Delta^2+12t^2.$$

With $x=\tfrac{2w}{3}\cos\theta$, the first two terms become $\tfrac{2w^3}{27}(4\cos^3\theta-3\cos\theta)=\tfrac{2w^3}{27}\cos3\theta$. Hence

$$\cos3\theta=-\frac{U(U^2-9\Delta^2+18t^2)}{w^3}.$$

Let $\phi\in[0,\pi/3]$ be the solution in that interval. The others are $\phi\pm2\pi/3$, and $\phi+2\pi/3\in[2\pi/3,\pi]$ has the lowest cosine, equal to $-\sin(\phi+\pi/6)$. Therefore

$$E_2=\tfrac23\left[U-w\sin(\phi+\pi/6)\right]. \tag{2}$$

For the example, $w=7t$ and $\phi=0.5577$, so $E_2=\tfrac23[5-7\sin(1.0813)]\,t=-0.7853\,t$.

**Density.** Let $\delta n=n_1-n_2$. Since $\partial H/\partial\Delta=-(n_1-n_2)/2$, the Hellmann-Feynman theorem gives $\delta n=-2\,dE_2/d\Delta$. Differentiating (1) along the root,

$$\frac{dE_2}{d\Delta}\left[(E_2-U)(3E_2-U)-\Delta^2-4t^2\right]=2\Delta E_2,$$

$$\delta n=\frac{4\Delta E_2}{4t^2+\Delta^2-(E_2-U)(3E_2-U)}. \tag{3}$$

In the example this is $-6.282/(8-42.555)=0.1818$.

**Inversion.** Two non-interacting electrons with site-energy difference $\Delta_s$ occupy the lower of the levels $\pm\tfrac12\sqrt{4t^2+\Delta_s^2}$, measured from the mean site energy. Their energy is $-\sqrt{4t^2+\Delta_s^2}$, and the same theorem gives $\delta n=2\Delta_s/\sqrt{4t^2+\Delta_s^2}$. Squaring and solving,

$$\Delta_s=\frac{2t\,\delta n}{\sqrt{4-\delta n^2}},\qquad E_s=\sqrt{4t^2+\Delta_s^2}=\frac{4t}{\sqrt{4-\delta n^2}}. \tag{4}$$

The example has $\Delta_s=0.1826\,t$ and $E_s=2.0083\,t$.

**The conclusion drawn.** The Kohn-Sham potential is exact, and its highest occupied level is $-I$. By the same reasoning its lowest empty level should be $-A$. The fundamental gap would then be $E_s=2.008\,t$.

## Where it fails

The gap can be checked from total energies. One electron has $E_1=-D/2$, with $D=\sqrt{4t^2+\Delta^2}$. Three electrons leave one hole. With the hole on site 2 the energy is $U-\Delta/2$, with the hole on site 1 it is $U+\Delta/2$, and the coupling has magnitude $t$, so $E_3=U-D/2$. Thus

$$E_g=E_1+E_3-2E_2=U-D-2E_2. \tag{5}$$

For the example, $E_g=(5-2.8284+1.5705)\,t=3.742\,t$, not $2.008\,t$.

Equations (1)–(4) are correct. The fault is the phrase "by the same reasoning". The highest occupied level equals $-I$ in the potential reached from $N<2$. The corresponding statement for $-A$ concerns a level that has begun to fill, at $N>2$, and the potential there need not be the same. The density at $N=2$ fixes $\Delta_s$, but it does not fix a constant added to both sites.

## The right solution

**Fractional electron number.** At zero temperature a noninteger $N$ is described by an ensemble of neighbouring integers, with $E(N)$ linear between them, provided the $E_N$ are convex. At $N=2$ this requires $E_g>0$, that is, $E_2<(U-D)/2$. Inserting this value in (1) and using $4t^2=D^2-\Delta^2$,

$$P\!\left(\tfrac{U-D}{2}\right)=\tfrac18(U+D)(U^2+3D^2)-\Delta^2U>\tfrac18(U-D)^2(U+3D)\ge0\quad(U>0),$$

where $\Delta^2<D^2$ was used. Since $P\to-\infty$ on the far left, a root lies below $(U-D)/2$. For $U=0$, $E_g=D>0$ directly. At $N=1$ and $N=3$ the second difference is $E_2+D$ (with $E_0=0$, $E_4=2U$), which is non-negative because repulsion cannot lower $E_2$ below its $U=0$ value $-D$.

**The jump.** Let $F(n_1,n_2)$ be the ensemble minimum of hopping plus repulsion energy, and $T_s$ the same quantity for $U=0$. Minimizing $F+\sum_iv_in_i$ at fixed noninteger $N$ gives

$$\frac{\partial F}{\partial n_i}+v_i=\mu,\qquad \mu=\frac{dE}{dN}=\begin{cases}E_2-E_1=-I,&1<N<2,\\E_3-E_2=-A,&2<N<3.\end{cases}$$

The Kohn-Sham potential is $v_{s,i}=v_i+\partial(F-T_s)/\partial n_i$, so $\partial T_s/\partial n_i+v_{s,i}=\mu$ as well. For non-interacting electrons this $\mu$ is the energy of the fractionally filled level: the lower level just below $N=2$, the upper one just above.

At $N=2\pm\eta$ the non-interacting density difference is $(2-\eta)\Delta_s/\sqrt{4t^2+\Delta_s^2}$ in both cases. From below, the lower level holds $2-\eta$ electrons. From above, the upper level subtracts the share $\eta$. As $\eta\to0$ both sides have the same density and hence the same $\Delta_s$. The two potentials can then differ by a constant $C$ alone. From below the levels are $-I$ and $-I+E_s$; from above the upper level is $-A$. So $-I+E_s+C=-A$, and

$$C=I-A-E_s=E_g-E_s\equiv\Delta_{xc}. \tag{6}$$

The Hartree energy $\tfrac U2(n_1^2+n_2^2)$ has continuous derivatives, so the whole jump belongs to the exchange-correlation potential.

**The example.** Here $I=-0.6290\,t$ and $A=-4.3710\,t$. From below, the Kohn-Sham levels are $0.6290\,t$ and $2.6373\,t$; the second misses $-A=4.3710\,t$ by

$$\Delta_{xc}=(3.7421-2.0083)\,t=1.734\,t,$$

which is 46% of $E_g$. Differentiating $F-T_s$ numerically on the two sides of $N=2$ gives a jump of $1.7338\,t$ on each site, as the numerical check shows.

**The table.** Equations (2)–(6) give $\Delta_{xc}/t$:

| $U/t$ | $\Delta=0$ | $\Delta=t$ | $\Delta=2t$ | $\Delta=5t$ | $\Delta=10t$ |
|---|---|---|---|---|---|
| 1 | 0.1231 | 0.0896 | 0.0421 | 0.0044 | 0.0005 |
| 2 | 0.4721 | 0.3782 | 0.2096 | 0.0224 | 0.0024 |
| 5 | 2.4031 | 2.2047 | 1.7338 | 0.3731 | 0.0237 |
| 10 | 6.7703 | 6.5412 | 5.9702 | 3.5983 | 0.4450 |

The discontinuity grows down each column and falls along each row. The same trends hold on a dense grid with $0.25\le U/t\le12$ and $0\le\Delta/t\le12$. The fundamental gap behaves differently: at $\Delta=5t$ it is $4.5502\,t$, $3.7915\,t$, $2.6225\,t$ and $5.6012\,t$ for the four values of $U$.

## Limits that explain the table

**Symmetric dimer.** For $\Delta=0$, (1) factors into $(E-U)[E(E-U)-4t^2]=0$, so $E_2=\tfrac12(U-\sqrt{U^2+16t^2})$. With $D=E_s=2t$,

$$\Delta_{xc}=\sqrt{U^2+16t^2}-4t.$$

The density is even for every $U$, so the Kohn-Sham gap stays at $2t$ and the discontinuity carries all the dependence on $U$.

**Weak repulsion, $U\ll D$.** Let $m=\Delta/D$, so $4t^2=D^2(1-m^2)$. Insert $E_2=-D+e_1U+e_2U^2$ into (1), written as $E^3-2UE^2+(U^2-D^2)E+4t^2U=0$. The first two orders are

$$2D^2e_1-2D^2+4t^2=0,\qquad 2D^2e_2=D(3e_1^2-4e_1+1)=D(3e_1-1)(e_1-1),$$

so

$$e_1=\frac{1+m^2}{2},\qquad e_2=-\frac{(1-m^2)(1+3m^2)}{8D}.$$

Equation (5) then gives

$$E_g\approx D-m^2U+\frac{(1-m^2)(1+3m^2)}{4D}U^2.$$

For the Kohn-Sham gap, use $dD/d\Delta=m$ and $dm/d\Delta=(1-m^2)/D$ in $y=\delta n/2=-dE_2/d\Delta$:

$$y\approx m-\frac{m(1-m^2)}{D}U+\frac{3m(1-m^2)(1-5m^2)}{8D^2}U^2.$$

The function $E_s=2t(1-y^2)^{-1/2}$ has, at $y=m$, first derivative $Dm/(1-m^2)$ and second derivative $D(1+2m^2)/(1-m^2)^2$. Its Taylor series gives the first-order term $-m^2U$ and the second-order term

$$\left[\frac{3m^2(1-5m^2)}{8D}+\frac{m^2(1+2m^2)}{2D}\right]U^2=\frac{7m^2(1-m^2)}{8D}U^2.$$

The first-order terms of the two gaps cancel, leaving

$$\Delta_{xc}\approx\frac{(1-m^2)(2-m^2)}{8D}U^2=\frac{t^2(8t^2+\Delta^2)}{2D^5}U^2.$$

This decreases with $\Delta$, because $m$ and $D$ both increase. For $\Delta>0$ the law gives the trend of the table, not its digits: at $U=0.1D$ the exact value is larger by 7% for $\Delta=2t$ and by 11% for $\Delta=10t$, and at $U=t$, $\Delta=2t$ the law gives $0.033\,t$ against $0.042\,t$. The common slope $-m^2$ also explains why the fundamental gap of an asymmetric dimer first falls as $U$ is switched on.

**Strong repulsion, $U\gg\Delta,t$.** Equation (1) gives $E_2=-4t^2/U+O(U^{-3})$. Then (3) gives $\delta n=O(U^{-3})$, so $E_s\to2t$ and

$$\Delta_{xc}\approx U-D-2t+\frac{8t^2}{U}.$$

Asymmetry again lowers the discontinuity, now through $D$.

**Resonance, $U=\Delta\gg t$.** The two limits above do not cover this case. The states $|20\rangle$ and $|S\rangle$ are degenerate at zero energy, while $|02\rangle$ lies at $2U$ and drops out. The coupling $-\sqrt2\,t$ gives $E_2\to-\sqrt2\,t$ with equal weights, hence $\delta n\to1$. Since $U-D\to0$,

$$\Delta_{xc}\to\left(2\sqrt2-\frac{4}{\sqrt3}\right)t=0.519\,t.$$

At $U=\Delta=10t$ the table has $0.445\,t$, and at $U=\Delta=1000t$ diagonalization gives $0.518\,t$. The discontinuity thus remains of order $t$ along this line, even though $U$ itself grows without bound.

## Numbers as computed

```
All energies in units of t; densities in electrons
Example: U = 5.0 t, Delta = 2.0 t
D = 2.828427 t, w = 7.000000 t, phi = 0.557672 rad
E(1) = -1.414214 t, E(2) = -0.785261 t, E(3) = 3.585786 t
I = -0.628953 t, A = -4.371047 t
dn = 0.181799, n1 = 1.090900, n2 = 0.909100 electrons
KS asymmetry Delta_s = 0.182555 t
fundamental gap Eg = 3.742095 t
Kohn-Sham gap Es = 2.008314 t
discontinuity Dxc = 1.733780 t, share of Eg = 46.33 percent
KS levels from below: HOMO = 0.628953 t, LUMO = 2.637267 t
KS site potentials from below, formula: 1.5418, 1.7244 t
same from functional derivatives: 1.5418, 1.7244 t
numerical jump: site 1 1.7338 t, site 2 1.7338 t
Table: U/t, Delta/t, dn (electrons), Eg/t, Es/t, Dxc/t
  1.0   0.0   0.0000   2.1231   2.0000   0.1231
  1.0   1.0   0.5893   2.1825   2.0929   0.0896
  1.0   2.0   1.1181   2.4542   2.4122   0.0421
  1.0   5.0   1.7960   4.5502   4.5457   0.0044
  1.0  10.0   1.9526   9.2405   9.2400   0.0005
  2.0   0.0   0.0000   2.4721   2.0000   0.4721
  2.0   1.0   0.3567   2.4107   2.0326   0.3782
  2.0   2.0   0.7754   2.3793   2.1697   0.2096
  2.0   5.0   1.6952   3.7915   3.7691   0.0224
  2.0  10.0   1.9409   8.2930   8.2905   0.0024
  5.0   0.0   0.0000   4.4031   2.0000   2.4031
  5.0   1.0   0.0802   4.2063   2.0016   2.2047
  5.0   2.0   0.1818   3.7421   2.0083   1.7338
  5.0   5.0   0.9153   2.6225   2.2494   0.3731
  5.0  10.0   1.8649   5.5595   5.5357   0.0237
 10.0   0.0   0.0000   8.7703   2.0000   6.7703
 10.0   1.0   0.0140   8.5412   2.0000   6.5412
 10.0   2.0   0.0295   7.9704   2.0002   5.9702
 10.0   5.0   0.1078   5.6012   2.0029   3.5983
 10.0  10.0   0.9604   2.7251   2.2801   0.4450
Weak U: Delta/t, slope of Eg, slope of Es, Dxc*t/U^2, its law
 0.0   0.00000   0.00000  0.125000  0.125000
 1.0  -0.20000  -0.20000  0.080499  0.080498
 3.0  -0.69231  -0.69231  0.013949  0.013950
Large U = 200 t, Delta = 3 t: Dxc = 194.43445 t, law 194.43445 t
Resonance U = Delta = 1000 t: dn = 0.9996 electrons, Dxc = 0.5183 t, limit 0.5190 t
Dense scan: U = 0.25 to 12 t, Delta = 0 to 12 t, smallest Dxc = 1.82e-05 t
largest formula-diagonalization difference below 1e-8: True
```
